# Hückel pi charges on the nitrogens of the benzotriazolate anion: verification in Python

The molecular numbers use the small basis 6-31G, so they illustrate the point and are not converged values.

```python
# Result under test: in Hueckel theory of the benzotriazolate anion with
# alpha_N = alpha + 0.5 beta and all bond integrals equal to beta, each outer
# nitrogen (N1, N3) has a more negative pi charge than the central one (N2).
# x = (E - alpha)/beta; population n = 2 sum c^2; pi charge q = 1 - n, in e.
# Site order: N1, N2, N3, C3a, C4, C5, C6, C7, C7a.
import numpy as np
from scipy.optimize import brentq
from pyscf import gto, scf, lib

lib.num_threads(1)
NAMES = ["N1", "N2", "N3", "C3a", "C4", "C5", "C6", "C7", "C7a"]
BONDS = [(0, 1), (1, 2), (2, 3), (3, 4), (4, 5), (5, 6),
         (6, 7), (7, 8), (8, 0), (3, 8)]
H_N = 0.5
K_NN = 1.0
K_CN = 1.0


def matrix(site_n=(H_N, H_N, H_N), k_nn=K_NN, k_cn=K_CN):
    m = np.zeros((9, 9))
    m[0, 0], m[1, 1], m[2, 2] = site_n
    for i, j in BONDS:
        nitrogens = (i < 3) + (j < 3)
        m[i, j] = m[j, i] = (1.0, k_cn, k_nn)[nitrogens]
    return m


def solve(m, pairs=5):
    x, c = np.linalg.eigh(m)
    x, c = x[::-1], c[:, ::-1]
    return x, c, 2 * np.sum(c[:, :pairs]**2, axis=1)


def excess(m):
    n = solve(m)[2]
    return n[0] - n[1]


hmat = matrix()
x, c, n = solve(hmat)
q = 1 - n
assert abs(q.sum() + 1) < 1e-12
assert x[4] - x[5] > 0.1
assert np.allclose(n[[0, 3, 4, 5]], n[[2, 8, 7, 6]], atol=1e-12)
assert q[0] < q[1] < 0

# Derived mirror-block polynomials against the full matrix.
S2, S3 = [1, -1, -1], [1, -2, -1, 2]
S4, S5 = [1, -2.5, -1, 3.5, 0], [1, -3, -1.75, 8, 0.25, -4]
D2, D3 = [1, 1, -1], [1, 2, -1, -2]
D4 = [1, 1.5, -3, -2.5, 2]
assert np.allclose(np.poly(hmat), np.polymul(S5, D4), atol=1e-10)
sym_chain = np.diag([1.0, 0.0, 1.0]) + np.diag([1, 1], 1) + np.diag([1, 1], -1)
anti_chain = sym_chain - 2 * np.diag([1.0, 0.0, 1.0])
for chain, p2, p3 in ((sym_chain, S2, S3), (anti_chain, D2, D3)):
    assert np.allclose(np.poly(chain), p3, atol=1e-12)
    assert np.allclose(np.poly(chain[1:, 1:]), p2, atol=1e-12)

levels = [(r.real, "sym") for r in np.roots(S5)]
levels += [(r.real, "anti") for r in np.roots(D4)]
levels.sort(reverse=True)
rows = []
for k, (root, kind) in enumerate(levels[:5]):
    if kind == "sym":
        slope = np.polyval(np.polyder(S5), root)
        central = np.polyval(S4, root) / slope
        outer = (root - H_N) * np.polyval(S3, root) / (2 * slope)
    else:
        central = 0.0
        outer = np.polyval(D3, root) / (2 * np.polyval(np.polyder(D4), root))
    assert abs(root - x[k]) < 1e-9
    assert abs(central - c[1, k]**2) < 1e-9
    assert abs(outer - c[0, k]**2) < 1e-9
    rows.append((root, kind, outer, central))
assert [r[1] for r in rows].count("sym") == 3
assert rows[4][1] == "anti"

# Populations as derivatives of total pi energy with respect to site terms.
step = 1e-4
for i in range(9):
    shift = np.zeros((9, 9))
    shift[i, i] = step
    upper = 2 * solve(hmat + shift)[0][:5].sum()
    lower = 2 * solve(hmat - shift)[0][:5].sum()
    assert abs((upper - lower) / (2 * step) - n[i]) < 1e-6

# Role of the highest occupied pair and of the nitrogen site shifts.
n_without = solve(hmat, pairs=4)[2]
assert n_without[0] < n_without[1]
q_carbon = 1 - solve(matrix((0, 0, 0)))[2]
assert q_carbon[0] < q_carbon[1]


# Parameter values at which outer and central charges become equal.
def common_h(h):
    return excess(matrix((h, h, h)))


def central_h(h):
    return excess(matrix((H_N, h, H_N)))


def weak_nn(k):
    return excess(matrix(k_nn=k))


grid = np.linspace(0, 10, 201)
values = np.array([common_h(h) for h in grid])
assert values[0] > 0 > values[-1]
first = np.where(values < 0)[0][0]
h_cross = brentq(common_h, grid[first - 1], grid[first])
central_cross = brentq(central_h, H_N, 3.0)
k_cross = brentq(weak_nn, 0.1, 1.0)
for function, point in ((common_h, h_cross), (central_h, central_cross),
                        (weak_nn, k_cross)):
    assert abs(function(point)) < 1e-8

# Charge-dependent site energies: h_i = h_i(0) + omega q_i.
OMEGA = 1.4
q_omega = q.copy()
for cycle in range(2000):
    new = 1 - solve(hmat + OMEGA * np.diag(q_omega))[2]
    change = np.max(np.abs(new - q_omega))
    q_omega = 0.8 * q_omega + 0.2 * new
    if change < 1e-10:
        break
assert change < 1e-10

# Neutral molecule protonated at N1: this nitrogen supplies two pi electrons.
H_NH, K_NH = 1.5, 0.8
neutral = matrix((H_NH, H_N, H_N))
for j in (1, 8):
    neutral[0, j] = neutral[j, 0] = K_NH
core = np.ones(9)
core[0] = 2
q_neutral = core - solve(neutral)[2]
assert abs(q_neutral.sum()) < 1e-12

# Hartree-Fock comparison at an idealized planar geometry, lengths in angstrom.
R_CC, R_CN, R_NN, R_CH, ANGLE = 1.40, 1.36, 1.34, 1.08, 108.0
turn = np.radians(180 - ANGLE)
xn = R_CC / 2 + R_CN * np.cos(turn)
yn = R_CN * np.sin(turn)
positions = [(-xn, yn), (0, yn + np.sqrt(R_NN**2 - xn**2)), (xn, yn)]
center_y = -R_CC * np.sqrt(3) / 2
angles = np.radians([60, 0, -60, -120, 180, 120])
positions += [(R_CC * np.cos(a), center_y + R_CC * np.sin(a)) for a in angles]
atoms = [[name[0], (p[0], p[1], 0.0)] for name, p in zip(NAMES, positions)]
for a in angles[1:5]:
    r = R_CC + R_CH
    atoms.append(["H", (r * np.cos(a), center_y + r * np.sin(a), 0.0)])
mol = gto.M(atom=atoms, basis="6-31g", charge=-1, unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-9
mf.kernel()
assert mf.converged
overlap = mol.intor("int1e_ovlp")
density = mf.make_rdm1()
s, u = np.linalg.eigh(overlap)
root_s = (u * np.sqrt(s)) @ u.T
lowdin = np.diag(root_s @ density @ root_s)
mulliken = np.diag(density @ overlap)
q_pi, q_low, q_mul = np.zeros(13), mol.atom_charges() * 1.0, mol.atom_charges() * 1.0
q_pi[:9] = 1
pi_electrons = 0.0
for i, label in enumerate(mol.ao_labels(fmt=None)):
    atom = label[0]
    q_low[atom] -= lowdin[i]
    q_mul[atom] -= mulliken[i]
    if label[3] == "z":
        q_pi[atom] -= lowdin[i]
        pi_electrons += lowdin[i]
assert abs(pi_electrons - 10) < 1e-6
assert abs(q_low.sum() + 1) < 1e-6 and abs(q_mul.sum() + 1) < 1e-6
assert abs(q_pi[0] - q_pi[2]) < 1e-4
assert q_pi[0] < q_pi[1]

print(f"Inputs: h_N = {H_N}, k_CN = {K_CN}, k_NN = {K_NN} (units of beta)")
print("Occupied orbitals: x, symmetry, c^2 on each outer N, c^2 on N2")
for root, kind, outer, central in rows:
    print(f"  {root:.4f}  {kind:4s}  {outer:.4f}  {central:.4f}")
print(f"LUMO x = {x[5]:.4f}; HOMO-LUMO gap = {x[4]-x[5]:.4f} |beta|")
print("Site: pi population (electrons), pi charge (e)")
for name, population, charge in zip(NAMES, n, q):
    print(f"  {name:3s}  {population:.4f}  {charge:+.4f}")
print(f"Sum of N charges = {q[:3].sum():+.4f} e; C charges = {q[3:].sum():+.4f} e")
print(f"Outer minus central charge = {q[0]-q[1]:+.4f} e")
print(f"Without HOMO pair: n outer = {n_without[0]:.4f}, n N2 = {n_without[1]:.4f}")
print(f"All h = 0: q outer = {q_carbon[0]:+.4f} e, q N2 = {q_carbon[1]:+.4f} e")
print(f"Equal charges at common h_N = {h_cross:.3f}")
print(f"Equal charges at central h = {central_cross:.3f}, outer h = {H_N}")
print(f"Equal charges at k_NN = {k_cross:.3f}, all h_N = {H_N}")
print(f"Omega = {OMEGA}: q outer = {q_omega[0]:+.4f} e, q N2 = {q_omega[1]:+.4f} e")
print(f"Neutral N1-H inputs: h = {H_NH}, both N1 bonds k = {K_NH}")
print("Neutral pi charges N1, N2, N3 (e): "
      + ", ".join(f"{v:+.4f}" for v in q_neutral[:3]))
print(f"HF geometry: CC {R_CC:.2f}, CN {R_CN:.2f}, NN {R_NN:.2f}, CH {R_CH:.2f} angstrom")
print(f"HF geometry: C-C-N angle at ring fusion = {ANGLE:.1f} degrees")
print(f"HF/6-31G Lowdin pi: outer {q_pi[0]:+.3f} e, N2 {q_pi[1]:+.3f} e")
print(f"HF/6-31G Lowdin total: outer {q_low[0]:+.3f} e, N2 {q_low[1]:+.3f} e")
print(f"HF/6-31G Mulliken total: outer {q_mul[0]:+.3f} e, N2 {q_mul[1]:+.3f} e")
print("finished without a failed check")
```

Running it gives:

```
Inputs: h_N = 0.5, k_CN = 1.0, k_NN = 1.0 (units of beta)
Occupied orbitals: x, symmetry, c^2 on each outer N, c^2 on N2
  2.5158  sym   0.1680  0.1654
  1.7180  sym   0.0664  0.1790
  1.3262  anti  0.1859  0.0000
  0.8897  sym   0.0090  0.2371
  0.5656  anti  0.2339  0.0000
LUMO x = -0.7669; HOMO-LUMO gap = 1.3325 |beta|
Site: pi population (electrons), pi charge (e)
  N1   1.3264  -0.3264
  N2   1.1630  -0.1630
  N3   1.3264  -0.3264
  C3a  1.0367  -0.0367
  C4   1.0248  -0.0248
  C5   1.0307  -0.0307
  C6   1.0307  -0.0307
  C7   1.0248  -0.0248
  C7a  1.0367  -0.0367
Sum of N charges = -0.8157 e; C charges = -0.1843 e
Outer minus central charge = -0.1633 e
Without HOMO pair: n outer = 0.8586, n N2 = 1.1630
All h = 0: q outer = -0.2518 e, q N2 = -0.1119 e
Equal charges at common h_N = 2.037
Equal charges at central h = 0.815, outer h = 0.5
Equal charges at k_NN = 0.606, all h_N = 0.5
Omega = 1.4: q outer = -0.2679 e, q N2 = -0.1787 e
Neutral N1-H inputs: h = 1.5, both N1 bonds k = 0.8
Neutral pi charges N1, N2, N3 (e): +0.2815, -0.0694, -0.1734
HF geometry: CC 1.40, CN 1.36, NN 1.34, CH 1.08 angstrom
HF geometry: C-C-N angle at ring fusion = 108.0 degrees
HF/6-31G Lowdin pi: outer -0.304 e, N2 -0.103 e
HF/6-31G Lowdin total: outer -0.281 e, N2 -0.112 e
HF/6-31G Mulliken total: outer -0.473 e, N2 -0.117 e
finished without a failed check
```
